\section*{Hellmann-Feynman Forces and Floating Basis Functions in Minimal-Basis H2}

\section{Problem}

Two protons are fixed at $z=\pm R/2$. Their two electrons are treated by restricted Hartree-Fock (RHF) theory with two normalized Gaussians,
\begin{equation}
\chi_\pm(\mathbf r)=\left(\frac{2\alpha}{\pi}\right)^{3/4}
\exp\!\left[-\alpha\left|\mathbf r\mp\tfrac c2\hat{\mathbf z}\right|^2\right],
\end{equation}
centred at $z=\pm c/2$. The exponent is $\alpha=0.4\ \text{bohr}^{-2}$ and does not change with $R$. Hartree atomic units are used, and a positive force pushes the nuclei apart.

(a) With the functions attached to the nuclei, $c=R$, find the force at $R=1.4$ bohr. Compare the electrostatic force on a nucleus with the exact derivative of the computed energy.

(b) Release the centres and choose $c$ to make the energy stationary. How are the two forces now related?

Here ``exact derivative'' refers to the RHF energy in this basis. It is not the exact force in the molecule, since the basis is very small and correlation is absent.

\section{A tempting solution, which is wrong}

The argument runs as follows. The Hartree-Fock energy is variational, so the change of the orbital does not contribute to its first derivative. Only the explicit dependence of the Hamiltonian on the nuclear positions remains. The force is therefore the classical electrostatic force exerted by the electron density and the other nucleus.

To evaluate it we need the density. Reflection symmetry fixes the occupied bonding orbital:
\begin{equation}
\phi=\frac{\chi_++\chi_-}{\sqrt{2(1+S)}},\qquad
S=\langle\chi_+|\chi_-\rangle .
\end{equation}
The squared distances from the two centres add up to $2r^2+c^2/2$, with $r$ measured from the midpoint. Hence
\begin{equation}
\chi_+\chi_-=e^{-\alpha c^2/2}\gamma_0,\qquad
\gamma_0=\left(\frac{2\alpha}{\pi}\right)^{3/2}e^{-2\alpha r^2}.
\end{equation}
Since $\gamma_0$ integrates to one, $S=e^{-\alpha c^2/2}$. Likewise $\chi_\pm^2=\gamma_\pm$, the same unit cloud centred at $\pm c/2$. With $u=S/(1+S)$, so that $1/(1+S)=1-u$, the two-electron density is
\begin{equation}
\rho=2\phi^2=(1-u)(\gamma_++\gamma_-)+2u\gamma_0. \label{density}
\end{equation}
It consists of three spherical clouds whose charges add up to two electrons.

A unit cloud $(p/\pi)^{3/2}e^{-pr^2}$ has the potential
\begin{equation}
v_p(r)=\frac{\operatorname{erf}(\sqrt p\,r)}r,\qquad
v_p(0)=2\sqrt{p/\pi}.
\end{equation}
This follows from Poisson's equation, $(rv_p)''=-4\pi r(p/\pi)^{3/2}e^{-pr^2}$: differentiating $\operatorname{erf}(\sqrt p\,r)$ twice gives the right side, and $v_p$ is regular at the origin and tends to $1/r$. The corresponding field is
\begin{equation}
g_p(r)=-v_p'(r)=\frac{\operatorname{erf}(\sqrt p\,r)}{r^2}
-2\sqrt{\frac p\pi}\frac{e^{-pr^2}}r .
\end{equation}
Write $v=v_{2\alpha}$ and $g=g_{2\alpha}$. The right nucleus lies at distances
\begin{equation}
a=\frac{R-c}{2},\qquad b=\frac{R+c}{2},\qquad \frac R2
\end{equation}
from its own cloud, the far cloud and the bond cloud. Electrons attract it inward and the other nucleus repels it, so
\begin{equation}
F_{\rm HF}=\frac1{R^2}-(1-u)[g(a)+g(b)]-2u\,g(R/2).
\label{hf}
\end{equation}
For $c=R=1.4$, $S=e^{-0.392}=0.6757$. Each outer cloud contains 0.5968 electron and the bond cloud 0.8065. The nucleus sits at the centre of its own cloud and feels no force from it. The remaining terms give
\begin{equation}
F_{\rm HF}=0.5102-0.1915-0.2415=+0.0773
\end{equation}
hartree/bohr, the sum being taken from unrounded terms. The tempting solution presents this as the derivative of the energy as well.

\section{Testing the claim with the energy}

The density and the electrostatic force above are correct. Whether the force is also $-dE/dR$ can be decided from the energy itself.

\subsection*{The energy as a function of two distances}

For the kinetic energy, let $s$ be the distance from the centre of a basis function. Then
\begin{equation}
-\tfrac12\nabla^2e^{-\alpha s^2}=(3\alpha-2\alpha^2s^2)e^{-\alpha s^2}.
\end{equation}
In a cloud of exponent $2\alpha$ each coordinate has variance $1/(4\alpha)$. Thus $\langle s^2\rangle=3/(4\alpha)$ about its own centre. For the midpoint cloud, measured from a basis centre, it is $3/(4\alpha)+c^2/4$. The two kinetic matrix elements are
\begin{equation}
T_{++}=\frac{3\alpha}{2},\qquad
T_{+-}=S\left(\frac{3\alpha}{2}-\frac{\alpha^2c^2}{2}\right).
\end{equation}
Two electrons have kinetic energy $2(T_{++}+T_{+-})/(1+S)=3\alpha-\alpha^2c^2u$.

The nuclear attraction follows from the three clouds in (\ref{density}), with a factor 2 for the two equivalent nuclei. For two electrons in one orbital, the Hartree term $2J$ and the exchange term $-J$ leave the repulsion $J$ between two copies of $\phi^2$. Each copy has charges $(1-u)/2$, $(1-u)/2$ and $u$. The difference of two positions drawn from clouds of exponent $2\alpha$ has twice the variance, hence exponent $\alpha$. Their interaction is therefore $w(r)=v_\alpha(r)$. Adding all pairs gives
\begin{align}
E(R,c)={}&3\alpha-\alpha^2c^2u
-2\{(1-u)[v(a)+v(b)]+2u\,v(R/2)\}\notag\\
&+\tfrac12(1-u)^2[w(0)+w(c)]+u^2w(0)\notag\\
&+2u(1-u)w(c/2)+\frac1R. \label{energy}
\end{align}

At fixed $c$, $u$ is constant and $\partial a/\partial R=\partial b/\partial R=\tfrac12$. Since $v'=-g$,
\begin{equation}
-\frac{\partial E}{\partial R}
=\frac1{R^2}-(1-u)[g(a)+g(b)]-2u\,g(R/2)=F_{\rm HF}.
\end{equation}
The electrostatic force is thus the derivative with the basis functions held in space. Attached functions move, and the chain rule gives
\begin{equation}
F=-\frac{d}{dR}E(R,R)
=F_{\rm HF}-\left.\frac{\partial E}{\partial c}\right|_{c=R}.
\label{pulay}
\end{equation}
The last contribution, including its minus sign, is the Pulay force.

\subsection*{The missing contribution}

From $S'=-\alpha cS$ it follows that
\begin{equation}
u'=\frac{du}{dc}=\frac{S'}{(1+S)^2}=-\alpha c\,u(1-u).
\end{equation}
Also $\partial a/\partial c=-\tfrac12$ and $\partial b/\partial c=\tfrac12$. Differentiating (\ref{energy}) term by term at fixed $R$, we obtain
\begin{align}
\frac{\partial E}{\partial c}={}&
-2\alpha^2cu-\alpha^2c^2u'+(1-u)[g(b)-g(a)]\notag\\
&-2u'[2v(R/2)-v(a)-v(b)]\notag\\
&-\tfrac12(1-u)^2g_\alpha(c)-u(1-u)g_\alpha(c/2)\notag\\
&+u'\{-(1-u)[w(0)+w(c)]+2u\,w(0)\notag\\
&\hspace{2.2em}+2(1-2u)w(c/2)\}. \label{gradient}
\end{align}
The first line contains the kinetic terms and the displacement of the clouds in the nuclear field. The second contains the charge transfer between clouds in that field. The rest is the change of electron repulsion.

At $c=R=1.4$ this derivative is $+0.0153$ hartree/bohr, so
\begin{equation}
F=0.0773-0.0153=+0.0620\ \text{hartree/bohr}.
\end{equation}
This answers part (a). The electrostatic force exceeds the energy-derivative force by 0.0153 hartree/bohr, or 1.26 nN.

\section{Where the argument failed}

The word ``variational'' was applied to more parameters than had been varied. Let $X$ denote a nuclear coordinate, $s_i$ the basis-centre coordinates and $C$ the orbital coefficients. Write the energy expression as $\mathcal E(X,s,C)$ and the normalization as $N(s,C)=C^{\mathsf T}S(s)C=1$, where $S(s)$ is now the overlap matrix. The self-consistent coefficients make
\begin{equation}
\mathcal L=\mathcal E-\lambda(N-1)
\end{equation}
stationary with respect to $C$. Since $N=1$ along the whole path, $\mathcal L$ equals the energy, and its total derivative is
\begin{equation}
\frac{dE}{dX}=\frac{\partial\mathcal E}{\partial X}
+\sum_i\left(\frac{\partial\mathcal E}{\partial s_i}
-\lambda\frac{\partial N}{\partial s_i}\right)\frac{ds_i}{dX}.
\label{general}
\end{equation}
The term with $dC/dX$ has vanished because $\partial\mathcal L/\partial C=0$. There is no $\partial N/\partial X$ because nuclear positions do not enter the overlap of functions fixed in space. The bracket is the gradient $\partial E/\partial s_i$ of the self-consistent energy. Nothing in the SCF equations makes it vanish.

In our symmetric problem the coefficients are fixed by symmetry and normalization, and the bracket for $c$ is (\ref{gradient}). The fault lies in treating the motion of the functions as though it were a change of coefficients.

\section{Floating the centres}

For part (b), choose $c_*(R)$ such that
\begin{equation}
\left.\frac{\partial E}{\partial c}\right|_{c=c_*(R)}=0.
\end{equation}
If $\partial^2E/\partial c^2\neq0$ there, the solution can be followed smoothly as $R$ changes. For $E_*(R)=E(R,c_*(R))$,
\begin{equation}
-\frac{dE_*}{dR}
=-\frac{\partial E}{\partial R}
-\frac{\partial E}{\partial c}\frac{dc_*}{dR}
=F_{\rm HF}(R,c_*). \label{hurley}
\end{equation}
This is Hurley's theorem for the present case: the two forces coincide when the centres are stationary.

The centres have other coordinates besides $c$. At the symmetric geometry, reflection through the midplane forbids an energy gradient for a common shift along $z$. Rotation symmetry about the axis forbids one for transverse shifts. Stationarity in $c$ therefore makes the whole centre gradient vanish.

Reflection also connects the derivative with respect to $R$ to the force on one nucleus. For nuclear coordinates $z_1,z_2$ it gives $\partial E/\partial z_1=-\partial E/\partial z_2$, and hence
\begin{equation}
\frac{dE}{dR}=\frac12\left(\frac{\partial E}{\partial z_2}
-\frac{\partial E}{\partial z_1}\right)=\frac{\partial E}{\partial z_2}.
\end{equation}

\subsection*{Numbers at $R=1.4$ bohr}

At $c=R$ the gradient is positive, so a smaller $c$ lowers the energy. The curvature there is $0.2013$ hartree/bohr$^2$, and one Newton step gives
\begin{equation}
c_*\simeq1.4-\frac{0.0153}{0.2013}=1.324\ \text{bohr}.
\end{equation}
The full solution is $c_*=1.3179$ bohr. Each centre has moved inward by $(1.4-1.3179)/2=0.0410$ bohr, and the energy has fallen by 0.00061 hartree, from $-0.97617$ to $-0.97678$ hartree.

The nucleus is no longer at the centre of its own cloud. For small displacement, expansion of $g_p$ gives $g_p(a)\simeq\frac43p\sqrt{p/\pi}\,a$. With $p=0.8$, $a=0.0410$ and cloud charge 0.5860, the inward pull is about
\begin{equation}
0.5860\times0.538\times0.0410=0.0129\ \text{hartree/bohr}.
\end{equation}
The complete balance of forces is
\begin{equation}
F_{\rm HF}=0.5102-0.0129-0.1908-0.2479=+0.0585,
\end{equation}
where the terms come from the other nucleus, the own cloud, the far cloud and the bond cloud, and the sum is taken from unrounded values. The derivative of the reoptimized SCF energy is also $+0.0585$ hartree/bohr. The numerical check tests this agreement, and tests it again by moving one nucleus and optimizing both centres separately along the axis.

The common value is not the attached derivative, $+0.0620$. Floating defines a different energy curve. If $\Delta(R)=E(R,R)-E_*(R)$ is the energy lowering, then $-dE_*/dR=F+d\Delta/dR$. The difference $0.0585-0.0620=-0.0034$ (from unrounded values) is the slope of $\Delta$ at this distance.

\subsection*{Bond length}

The attached energy has its minimum at $R=1.506$ bohr. The attached Hellmann-Feynman force vanishes at 1.529 bohr, which is 0.023 bohr longer and is not a stationary point of that energy. With floating centres there is one condition for both forces, and it is met at 1.502 bohr.

\section{Large separation}

When the atoms separate, the discrepancy does not fall off exponentially with the overlap; it decays only as $1/R^2$. Put $c=R$ and let $R$ be large. Terms containing $u$ or $u'$ and the Gaussian tails of the fields become exponentially small. Equations (\ref{hf}) and (\ref{gradient}) reduce to
\begin{equation}
F_{\rm HF}\to\frac1{R^2}-\frac1{R^2}=0,\qquad
\frac{\partial E}{\partial c}\to\frac1{R^2}-\frac1{2R^2}
=\frac1{2R^2}.
\end{equation}
The attached derivative therefore gives an attraction $F\to-1/(2R^2)$ that the electrostatic force misses. It is a defect of the restricted wave function. Both electrons occupy the same delocalized orbital independently, so they are found on the same atom with probability one half. Their repulsion contains $1/(2R)$ instead of the $1/R$ expected for one electron on each atom, and the total energy keeps a term $-1/(2R)$.

When the centres float, stationarity requires $g(a)=1/(2R^2)$ to leading order. The own cloud then pulls the nucleus inward with this force, and $F_{\rm HF}$ reproduces the attraction. Hurley's theorem makes the forces consistent, but it does not remove the error of the wave function.

At $R=3$ bohr the overlap is not yet negligible, so the limiting forms do not yet apply quantitatively: the attached forces are $-0.0713$ (Hellmann-Feynman) and $-0.1432$ (derivative) hartree/bohr. With floating centres both are $-0.1289$.

\section{Conditions and limits}

Stationarity suffices for (\ref{hurley}); a minimum is not needed. For example, (\ref{energy}) is even in $c$, because changing its sign exchanges $a$ and $b$. Its continuous limit at $c=0$ is thus a stationary point for every $R$. Both functions have then merged at the midpoint, and the forces agree however poor that description is. Agreement of the forces is no measure of the quality of a basis.

If exponents or contraction coefficients also changed with $R$, they would add terms like those in (\ref{general}). These terms vanish if the parameters are constant, as here, or are themselves stationary. A method whose energy is not stationary in its wave-function coefficients lacks the first step of the proof.

The simplification concerns first derivatives. With subscripts for partial derivatives, differentiating $E_c(R,c_*(R))=0$ gives $dc_*/dR=-E_{Rc}/E_{cc}$. Therefore
\begin{equation}
\frac{d^2E_*}{dR^2}=E_{RR}+E_{Rc}\frac{dc_*}{dR}
=E_{RR}-\frac{E_{Rc}^2}{E_{cc}}.
\end{equation}
At $R=1.4$ bohr this is
\begin{equation}
0.9513-\frac{(-0.2219)^2}{0.1718}=0.665\ \text{hartree/bohr}^2.
\end{equation}
Omitting the response of the centres would overestimate this second derivative by 43\%, relative to the full value.

\section{The same comparison with STO-3G}

The general argument did not use the single-Gaussian form. In RHF/STO-3G each hydrogen function is a fixed combination of three Gaussians, which is moved here as a whole. At $R=1.4$ bohr the attached Hellmann-Feynman force is $+0.0497$ hartree/bohr, while the derivative gives $-0.0285$. Here the electrostatic force has the wrong sign as a derivative of the energy: it would lengthen a bond that the energy tends to shorten.

Floating moves each function inward by 0.0529 bohr. Both forces then equal $-0.0317$ hartree/bohr. The displacement is small on the scale of the bond, yet it changes the Hellmann-Feynman force by $-0.0813$ hartree/bohr. The energy-derivative force changes much less, from $-0.0285$ to $-0.0317$ hartree/bohr.

\section*{Calculated quantities}
\begin{verbatim}
Units: length bohr, energy hartree, force hartree/bohr
alpha = 0.400 bohr^-2; R = 1.400 bohr
attached: c = 1.400000 bohr, S = 0.675704
  charge per centre 0.596764 e, bond cloud 0.806472 e
  energy -0.97617020 hartree
  nuclear force +0.510204 hartree/bohr
  own-cloud force -0.000000 hartree/bohr
  far-cloud force -0.191474 hartree/bohr
  bond-cloud force -0.241464 hartree/bohr
  Hellmann-Feynman +0.077266 hartree/bohr
  total derivative force +0.061957 hartree/bohr
floated: c = 1.317913 bohr, S = 0.706538
  charge per centre 0.585982 e, bond cloud 0.828036 e
  energy -0.97678197 hartree
  nuclear force +0.510204 hartree/bohr
  own-cloud force -0.012935 hartree/bohr
  far-cloud force -0.190812 hartree/bohr
  bond-cloud force -0.247921 hartree/bohr
  Hellmann-Feynman +0.058536 hartree/bohr
  total derivative force +0.058536 hartree/bohr
attached Pulay force -0.015309 hartree/bohr
attached HF minus true +1.2613 nN
inward shift per centre +0.041044 bohr
energy lowering 0.00061178 hartree
attached E_cc 0.201282 hartree/bohr^2
one-step Newton c 1.323942 bohr
one-nucleus test force +0.058537 hartree/bohr
R (bohr); attached HF, attached true, floated (hartree/bohr); c* (bohr)
1.4; +0.077266, +0.061957, +0.058536; 1.317913
2.0; -0.117528, -0.125205, -0.124837; 1.976982
3.0; -0.071261, -0.143228, -0.128900; 2.826036
bond length, attached true force zero 1.505578 bohr
bond length, attached HF force zero 1.528935 bohr
bond length, floated force zero 1.501531 bohr
floated E_RR 0.951333 hartree/bohr^2
floated E_Rc -0.221872 hartree/bohr^2
floated E_cc 0.171787 hartree/bohr^2
full second derivative 0.664774 hartree/bohr^2
STO-3G attached HF force +0.049693 hartree/bohr
STO-3G attached true force -0.028454 hartree/bohr
STO-3G floated c 1.294199 bohr
STO-3G inward shift per centre +0.052901 bohr
STO-3G floated HF force -0.031655 hartree/bohr
STO-3G floated true force -0.031655 hartree/bohr
\end{verbatim}
